# Factorising the radial Coulomb Hamiltonian: bound levels and eigenfunctions: a numerical check

```python
# Result under test (Hartree atomic units, fixed nucleus of charge Z > 0, u = r R):
#   H_l = -1/2 d^2/dr^2 + l(l+1)/(2r^2) - Z/r,   W_l = Z/(l+1) - (l+1)/r,
#   A_l = (d/dr + W_l)/sqrt2,  Ad_l = (-d/dr + W_l)/sqrt2,  eps_l = -Z^2/(2(l+1)^2)
#   H_l = Ad_l A_l + eps_l,  H_{l+1} = A_l Ad_l + eps_l,
#   A_l Ad_l = Ad_{l+1} A_{l+1} + R_l  with R_l constant,
#   bound levels of H_l: eps_l + R_l + ... + R_{l+k-1} = -Z^2/(2n^2), n = l+1+k,
#   u_nl = Ad_l ... Ad_{n-2} u_{n,n-1} / sqrt(prod_j (E_n - eps_j)).
import numpy as np, sympy as sp, mpmath as mp
from scipy.linalg import eigh_tridiagonal
from scipy.integrate import quad
from scipy.special import k0, k1
from scipy.constants import physical_constants as pc, h as planck, c as light
from sympy.physics.hydrogen import R_nl

r, Zs, ls = sp.symbols('r Z l', positive=True)
Es = sp.symbols('E')
f = sp.Function('f')(r)
s2 = sp.sqrt(2)
W = lambda l, Z: Z/sp.sympify(l+1) - (l+1)/r
A = lambda u, l, Z: (sp.diff(u, r) + W(l, Z)*u)/s2
Ad = lambda u, l, Z: (-sp.diff(u, r) + W(l, Z)*u)/s2
H = lambda u, l, Z: -sp.diff(u, r, 2)/2 + (l*(l+1)/(2*r**2) - Z/r)*u
eps = lambda l, Z: -Z**2/(2*sp.sympify(l+1)**2)
vanishes = lambda e: sp.simplify(sp.expand(e)) == 0
def integral(e):
    return quad(sp.lambdify(r, sp.expand(e), 'numpy'), 0, 120, points=[1, 4, 10, 30],
                epsabs=1e-12, epsrel=1e-12, limit=400)[0]

# operator identities on an arbitrary function, symbolic l and Z
assert vanishes(Ad(A(f, ls, Zs), ls, Zs) + eps(ls, Zs)*f - H(f, ls, Zs))
assert vanishes(A(Ad(f, ls, Zs), ls, Zs) + eps(ls, Zs)*f - H(f, ls+1, Zs))
assert vanishes(A(H(f, ls, Zs), ls, Zs) - H(A(f, ls, Zs), ls+1, Zs))
assert vanishes(Ad(H(f, ls+1, Zs), ls, Zs) - H(Ad(f, ls, Zs), ls, Zs))
remainder = sp.simplify(sp.expand(A(Ad(f, ls, Zs), ls, Zs)
                                  - Ad(A(f, ls+1, Zs), ls+1, Zs))/f)
assert not remainder.has(r)
assert vanishes(remainder - Zs**2*(2*ls+3)/(2*(ls+1)**2*(ls+2)**2))
# zero modes
phi = r**(ls+1)*sp.exp(-Zs*r/(ls+1))
assert vanishes(A(phi, ls, Zs)/phi) and vanishes(Ad(1/phi, ls, Zs)*phi)
assert sp.limit((1/phi).subs({ls: 1, Zs: 2}), r, sp.oo) == sp.oo
# behaviour at the origin, series coefficients solved from the differential equation
c1, c2 = sp.symbols('c1 c2')
for l in range(4):
    u = r**(l+1)*(1 + c1*r + c2*r**2)
    res = sp.expand(H(u, l, Zs) - Es*u)
    sol = sp.solve([res.coeff(r, l), res.coeff(r, l+1)], [c1, c2], dict=True)[0]
    Au = sp.expand(A(u.subs(sol), l, Zs))
    assert vanishes(sol[c1] + Zs/(l+1))
    assert vanishes(Au.coeff(r, l)) and vanishes(Au.coeff(r, l+1))
    assert vanishes(Au.coeff(r, l+2) + s2*(Es - eps(l, Zs))/(2*l+3))
    assert vanishes(sp.expand(Ad(r**(l+2), l, Zs)).coeff(r, l+1) + (2*l+3)/s2)

Z = sp.Integer(2); Zf = float(Z); nmax = 5
# adjointness and positivity on trial functions that are not eigenfunctions
for l in range(3):
    u = r**(l+1)*(1+r)*sp.exp(-r**2); v = r**(l+2)*sp.exp(-3*r)
    assert abs(integral(v*A(u, l, Z)) - integral(u*Ad(v, l, Z))) < 1e-9
    lhs = integral(u*H(u, l, Z)) - float(eps(l, Z))*integral(u*u)
    assert lhs > 0 and abs(lhs - integral(A(u, l, Z)**2)) < 1e-9
# l = 0 without u(0) = 0: a square-integrable solution below eps_0
mp.mp.dps = 25
g = lambda x: x*(mp.besselk(0, 2*Zf*x) + mp.besselk(1, 2*Zf*x))
for x in (0.1, 0.7, 2.0):
    E_irr = float((-mp.diff(g, mp.mpf(x), 2)/2 - Zf/mp.mpf(x)*g(mp.mpf(x)))/g(mp.mpf(x)))
    assert abs(E_irr + 2*Zf**2) < 1e-8
g0 = float(g(mp.mpf('1e-10')))
norm_irr = quad(lambda x: (x*(k0(2*Zf*x) + k1(2*Zf*x)))**2, 0, 30, points=[0.1, 1])[0]
assert abs(g0 - 1/(2*Zf)) < 1e-8 and 0 < norm_irr < 1 and E_irr < float(eps(0, Z))

# finite-difference Hamiltonian, u = 0 at both ends of the box
rmax = 100.0
def grid_H(l, Zv, h):
    x = h*np.arange(1, int(round(rmax/h)))
    return x, 1/h**2 + l*(l+1)/(2*x**2) - Zv/x, np.full(len(x)-1, -0.5/h**2)
cut = -Zf**2/(2*(nmax+0.5)**2); hc, hf = 0.004, 0.002
grid_E, grid_u = {}, {}
for l in range(nmax+1):
    lev = []
    for h in (hc, hf):
        x, d, e = grid_H(l, Zf, h)
        lev.append(eigh_tridiagonal(d, e, eigvals_only=True, select='v',
                                    select_range=(-50.0, cut)))
    assert len(lev[0]) == len(lev[1]) == nmax - l      # no level missing or extra
    grid_E[l] = (4*lev[1] - lev[0])/3                  # removes the h^2 error
    if len(lev[1]):
        vec = eigh_tridiagonal(d, e, select='i', select_range=(0, len(lev[1])-1))[1]
        grid_u[l] = vec/np.sqrt(hf)
R = lambda l: sp.nsimplify(remainder.subs({ls: l, Zs: Z}))
E_ladder = lambda l, k: eps(l, Z) + sum(R(j) for j in range(l, l+k))
worst = 0.0
for l in range(nmax):
    for k in range(nmax-l):
        assert E_ladder(l, k) == -Z**2/(2*(l+k+1)**2)
        worst = max(worst, abs(grid_E[l][k] - float(E_ladder(l, k))))
assert worst < 1e-6
degeneracy = [sum((2*l+1)*int(np.sum(abs(grid_E[l] - grid_E[0][n-1]) < 1e-5))
                  for l in grid_E) for n in range(1, nmax+1)]
assert degeneracy == [n*n for n in range(1, nmax+1)]
# A acting on grid eigenvectors, and the virial relation (grid error ~ h^2 <p^4>)
for l in range(nmax):
    for k in range(nmax-l):
        u = grid_u[l][:, k]; p = np.concatenate(([0.0], u, [0.0]))
        Au = ((p[2:] - p[:-2])/(2*hf) + (Zf/(l+1) - (l+1)/x)*u)/np.sqrt(2)
        n2 = hf*Au@Au
        assert abs(n2 - (grid_E[l][k] - float(eps(l, Z)))) < 1e-4
        if k > 0:
            assert abs(abs(hf*Au@grid_u[l+1][:, k-1])/np.sqrt(n2) - 1) < 1e-4
        assert abs(hf*np.sum(-Zf/x*u*u) - 2*grid_E[l][k]) < 1e-4
# repulsive charge: no bound level
_, d, e = grid_H(0, -Zf, hc)
E_rep = eigh_tridiagonal(d, e, eigvals_only=True, select='i', select_range=(0, 0))[0]
assert E_rep > 0

# eigenfunctions from the ladder
raw, poly, nodes, Nzero = {}, {}, {}, {}
xs = np.linspace(0.05, 40, 200)
for n in range(1, nmax+1):
    En = -Z**2/(2*n**2); w = r**n*sp.exp(-Z*r/n); prod = sp.Integer(1)
    Nzero[n] = sp.sqrt((2*Z/n)**(2*n+1)/sp.factorial(2*n))
    for l in range(n-1, -1, -1):
        if l < n-1:
            w = sp.expand(Ad(w, l, Z)); prod *= En - eps(l, Z)
        assert vanishes(H(w, l, Z) - En*w)
        u = Nzero[n]*w/sp.sqrt(prod); un = sp.lambdify(r, u, 'numpy')
        assert abs(integral(u*u) - 1) < 1e-8
        lag = sp.lambdify(r, r*R_nl(n, l, r, Z), 'numpy')
        assert np.max(abs(un(xs) - (-1)**(n-l-1)*lag(xs))) < 1e-10
        assert abs(abs(hf*un(x)@grid_u[l][:, n-l-1]) - 1) < 1e-6
        raw[n, l] = sp.expand(w*sp.exp(Z*r/n)*s2**(n-1-l))
        poly[n, l] = [float(cf) for cf in sp.Poly(
            sp.expand(u*sp.exp(Z*r/n)/r**(l+1)), r).all_coeffs()]
        roots = np.roots(poly[n, l])
        nodes[n, l] = sorted(z.real for z in roots if abs(z.imag) < 1e-9 and z.real > 0)
        assert len(nodes[n, l]) == n - l - 1

eV = pc['Hartree energy in eV'][0]
mu = 1/(1 + 1/pc['alpha particle-electron mass ratio'][0])
print(f"He+ : Z = {Z}, fixed nucleus, atomic units")
print(f"R_l (symbolic) = {sp.factor(remainder)} hartree")
for l in range(3):
    print(f"W_{l} = {W(l, Z)} /bohr, eps_{l} = {eps(l, Z)} = {float(eps(l, Z)):.6f} hartree")
for l in range(2):
    print(f"R_{l} = {R(l)} = {float(R(l)):.6f} hartree")
E3 = E_ladder(0, 2)
print(f"E_3 = eps_0 + R_0 + R_1 = {E3} = {float(E3):.6f} hartree")
for l in (1, 0):
    gap = E3 - eps(l, Z)
    print(f"E_3 - eps_{l} = {gap} = {float(gap):.6f} hartree, sqrt = {float(sp.sqrt(gap)):.6f}")
print(f"N_3d = {float(Nzero[3]):.6f} bohr^(-7/2), decay rate Z/3 = {Zf/3:.6f} /bohr")
print(f"sqrt2 Ad_1 on r^3 e^(-Zr/3): polynomial {raw[3, 1]}")
print(f"2 Ad_0 Ad_1 on r^3 e^(-Zr/3): polynomial {raw[3, 0]}")
for l, name in ((2, '3d'), (1, '3p'), (0, '3s')):
    print(f"u_{name}/(r^{l+1} e^(-Zr/3)), coefficients high to low (a.u.): "
          + ", ".join(f"{cf:.6f}" for cf in poly[3, l]))
    print(f"nodes of {name} (bohr): " + (", ".join(f"{z:.4f}" for z in nodes[3, l]) or "none"))
print(f"grid: box {rmax:.0f} bohr, steps {hc} and {hf} bohr, cut {cut:.6f} hartree")
for n in range(1, nmax+1):
    print(f"n={n}: ladder {float(E_ladder(0, n-1)):.7f} hartree, degeneracy {degeneracy[n-1]}")
for l in range(nmax+1):
    print(f"grid l={l} (hartree): " + (" ".join(f"{E:.7f}" for E in grid_E[l]) or "none below cut"))
print(f"largest |grid - ladder| = {worst:.1e} hartree")
print(f"irregular l=0 solution: E = {E_irr:.6f} hartree, u(0) = {g0:.6f} bohr, "
      f"norm^2 = {norm_irr:.6f} bohr^3")
print(f"Z = -{Z}: lowest grid level in box = {E_rep:.5f} hartree")
print(f"1 hartree = {eV:.6f} eV")
for n in (1, 2, 3):
    print(f"E_{n} = {float(E_ladder(0, n-1))*eV:.4f} eV (fixed nucleus)")
dE = float(R(1))
print(f"E_3 - E_2 = {dE:.6f} hartree = {dE*eV:.4f} eV (fixed nucleus)")
lam = planck*light/(dE*pc['Hartree energy'][0])*1e9
print(f"3->2 wavelength, fixed nucleus = {lam:.3f} nm")
print(f"mu/m_e = {mu:.7f}")
print(f"3->2 wavelength, reduced mass = {lam/mu:.3f} nm")
print("all good")
```

Output:

```
He+ : Z = 2, fixed nucleus, atomic units
R_l (symbolic) = Z**2*(2*l + 3)/(2*(l + 1)**2*(l + 2)**2) hartree
W_0 = 2 - 1/r /bohr, eps_0 = -2 = -2.000000 hartree
W_1 = 1 - 2/r /bohr, eps_1 = -1/2 = -0.500000 hartree
W_2 = 2/3 - 3/r /bohr, eps_2 = -2/9 = -0.222222 hartree
R_0 = 3/2 = 1.500000 hartree
R_1 = 5/18 = 0.277778 hartree
E_3 = eps_0 + R_0 + R_1 = -2/9 = -0.222222 hartree
E_3 - eps_1 = 5/18 = 0.277778 hartree, sqrt = 0.527046
E_3 - eps_0 = 16/9 = 1.777778 hartree, sqrt = 1.333333
N_3d = 0.102004 bohr^(-7/2), decay rate Z/3 = 0.666667 /bohr
sqrt2 Ad_1 on r^3 e^(-Zr/3): polynomial 5*r**3/3 - 5*r**2
2 Ad_0 Ad_1 on r^3 e^(-Zr/3): polynomial 40*r**3/9 - 20*r**2 + 15*r
u_3d/(r^3 e^(-Zr/3)), coefficients high to low (a.u.): 0.102004
nodes of 3d (bohr): none
u_3p/(r^2 e^(-Zr/3)), coefficients high to low (a.u.): 0.228089, -0.684267
nodes of 3p (bohr): 3.0000
u_3s/(r^1 e^(-Zr/3)), coefficients high to low (a.u.): 0.322567, -1.451549, 1.088662
nodes of 3s (bohr): 0.9510, 3.5490
grid: box 100 bohr, steps 0.004 and 0.002 bohr, cut -0.066116 hartree
n=1: ladder -2.0000000 hartree, degeneracy 1
n=2: ladder -0.5000000 hartree, degeneracy 4
n=3: ladder -0.2222222 hartree, degeneracy 9
n=4: ladder -0.1250000 hartree, degeneracy 16
n=5: ladder -0.0800000 hartree, degeneracy 25
grid l=0 (hartree): -2.0000000 -0.5000000 -0.2222222 -0.1250000 -0.0800000
grid l=1 (hartree): -0.5000000 -0.2222222 -0.1250000 -0.0800000
grid l=2 (hartree): -0.2222222 -0.1250000 -0.0800000
grid l=3 (hartree): -0.1250000 -0.0800000
grid l=4 (hartree): -0.0800000
grid l=5 (hartree): none below cut
largest |grid - ladder| = 3.2e-10 hartree
irregular l=0 solution: E = -8.000000 hartree, u(0) = 0.250000 bohr, norm^2 = 0.034902 bohr^3
Z = -2: lowest grid level in box = 0.02756 hartree
1 hartree = 27.211386 eV
E_1 = -54.4228 eV (fixed nucleus)
E_2 = -13.6057 eV (fixed nucleus)
E_3 = -6.0470 eV (fixed nucleus)
E_3 - E_2 = 0.277778 hartree = 7.5587 eV (fixed nucleus)
3->2 wavelength, fixed nucleus = 164.028 nm
mu/m_e = 0.9998629
3->2 wavelength, reduced mass = 164.051 nm
all good
```
